# Gate-screened repulsion of two electrons at a silicon–oxide interface: verification in Python

```python
"""
Result under test: two electrons at a silicon/oxide interface under a grounded
planar gate repel at large separation r with the energy
    U_far = e^2 eps_s d^2 / (2 pi eps0 eps_ox^2 r^3),   r >> d and r >> d eps_s/eps_ox.
Symbols: d oxide thickness, eps_s and eps_ox relative permittivities of silicon
and oxide, kappa = eps_s/eps_ox, z depth of an electron below the interface,
q wave number along the interface. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.special import airy, ai_zeros, j0

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/(2 m0), eV nm^2


def pair_energy(r, d, eps_ox, eps_s, z1=0.0, z2=0.0, terms=80):
    """Interaction energy from the complete image series."""
    b = (eps_s - eps_ox) / (eps_s + eps_ox)
    total = 1 / np.sqrt(r**2 + (z1 - z2)**2) + b / np.sqrt(r**2 + (z1 + z2)**2)
    for n in range(1, terms + 1):
        total = total - (1 - b**2) * b**(n - 1) / np.sqrt(
            r**2 + (z1 + z2 + 2 * n * d)**2)
    return COULOMB * total / eps_s


def far_energy(r, d, eps_ox, eps_s):
    return 2 * COULOMB * eps_s * d**2 / (eps_ox**2 * r**3)


def kernel(q, d, eps_ox, eps_s, z1, z2):
    """Potential of a unit charge wave, with eps0 = 1."""
    c = 1 / np.tanh(q * d)
    reflection = (eps_s - eps_ox * c) / (eps_s + eps_ox * c)
    return (np.exp(-q * abs(z1 - z2))
            + reflection * np.exp(-q * (z1 + z2))) / (2 * eps_s * q)


def poisson_wave(q, d, eps_ox, eps_s, z1, z2, gate_length=0.0, h=0.02, depth=12.0):
    """Finite-difference Poisson solution for a charge wave at depth z1, read at z2.
    A positive gate_length adds a metal with that screening length."""
    top = d + 15 * gate_length
    count = int(round((top + depth) / h))
    middle = -top + (np.arange(count) + 0.5) * h
    eps = np.where(middle > 0, eps_s, np.where(middle > -d, eps_ox, 1.0))
    mass = eps * q**2 * h / 2
    if gate_length > 0:
        mass = mass + np.where(middle < -d, h / (2 * gate_length**2), 0.0)
    diagonal = eps / h + mass
    diagonal[:-1] += eps[1:] / h + mass[1:]
    diagonal[-1] += eps_s * q                 # decaying solution continues below
    banded = np.zeros((2, count))
    banded[1] = diagonal
    banded[0, 1:] = -eps[1:] / h
    source = np.zeros(count)
    source[int(round((z1 + top) / h)) - 1] = 1.0
    return solveh_banded(banded, source)[int(round((z2 + top) / h)) - 1]


# Rough typical parameters of a silicon MOS quantum-dot device
d, eps_ox, eps_s = 5.0, 3.9, 11.7
field_si = 0.02             # V/nm, equal to 0.2 MV/cm
orbital = 2e-3              # lateral orbital energy, eV
mass_l, mass_t, mass_ox = 0.916, 0.19, 0.4
barrier = 3.1               # conduction-band step at the oxide, eV
gate_length = 0.05          # screening length of a good metal, nm
temperature = 0.1           # K
breakdown = 10.0            # MV/cm
kappa = eps_s / eps_ox
correction = 9 * kappa**2 - 6

# Layered kernel against the discretized Poisson equation
worst_kernel = 0.0
for q in (0.02, 0.1, 0.4, 1.0):
    for z1, z2 in ((0, 0), (2, 0), (2, 3), (3, 3)):
        numeric = poisson_wave(q, d, eps_ox, eps_s, z1, z2)
        formula = kernel(q, d, eps_ox, eps_s, z1, z2)
        worst_kernel = max(worst_kernel, abs(numeric / formula - 1))
assert worst_kernel < 5e-4      # second-order grid error

# A screening metal acts at small q as extra oxide of thickness eps_ox*length
q_small, test_length = 1e-3, 1.0
series_length = (d + eps_ox * test_length) / eps_ox
screened = poisson_wave(q_small, d, eps_ox, eps_s, 0, 0, test_length)
assert abs(screened * (1 / series_length + eps_s * q_small) - 1) < 2e-4

# Image series against the numerical Hankel transform of the kernel
worst_hankel = 0.0
for r in (20.0, 100.0):
    limit_value = 1 / (eps_s + eps_ox)

    def integrand(q):
        t = np.tanh(q * d)
        return (t / (eps_s * t + eps_ox) - limit_value) * j0(q * r)

    integral = quad(integrand, 0, 4, limit=1000, epsabs=1e-13, epsrel=1e-11)[0]
    transformed = 2 * COULOMB * (limit_value / r + integral)
    worst_hankel = max(worst_hankel, abs(
        transformed / pair_energy(r, d, eps_ox, eps_s) - 1))
assert worst_hankel < 1e-6

# Powers of r and d measured on the complete series
r_far, step = 1500.0, 1.01
slope_r = np.log(pair_energy(r_far * step, d, eps_ox, eps_s)
                 / pair_energy(r_far / step, d, eps_ox, eps_s)) / (2 * np.log(step))
slope_d = np.log(pair_energy(r_far, d * step, eps_ox, eps_s)
                 / pair_energy(r_far, d / step, eps_ox, eps_s)) / (2 * np.log(step))
assert abs(slope_r + 3) < 5e-3 and abs(slope_d - 2) < 5e-3

# Prefactor and first correction, for several permittivity ratios
for ratio in (0.5, 1.0, 2.0, 3.0):
    quotient = (pair_energy(r_far, d, eps_ox, ratio * eps_ox)
                / far_energy(r_far, d, eps_ox, ratio * eps_ox))
    assert abs(quotient - 1) < 2e-3
    coefficient = (1 - quotient) * (r_far / d)**2
    assert abs(coefficient - (9 * ratio**2 - 6)) < 0.01 * abs(9 * ratio**2 - 6)
    if ratio >= 1:
        rs = np.geomspace(5, 1000, 80)
        ratio_u = (pair_energy(rs, d, eps_ox, ratio * eps_ox)
                   / far_energy(rs, d, eps_ox, ratio * eps_ox))
        assert np.all(ratio_u < 1)
        assert np.all(ratio_u > 1 - (9 * ratio**2 - 6) * (d / rs)**2)

# Close pair: the gate no longer matters
r_near = 0.01 * d
near_limit = 2 * COULOMB / ((eps_s + eps_ox) * r_near)
assert abs(pair_energy(r_near, d, eps_ox, eps_s) / near_limit - 1) < 0.01

# Depth law
for z1, z2 in ((2.0, 2.0), (1.0, 4.0)):
    depth_law = (2 * COULOMB * (kappa * d + z1) * (kappa * d + z2)
                 / (eps_s * 1e4**3))
    assert abs(pair_energy(1e4, d, eps_ox, eps_s, z1, z2) / depth_law - 1) < 1e-3

# Vertical state in a triangular well
airy_root = -ai_zeros(1)[0][0]
well_length = (KINETIC / (mass_l * field_si))**(1 / 3)
level = field_si * well_length * airy_root
nodes, weights = np.polynomial.legendre.leggauss(40)
z_nodes = 6 * well_length * (nodes + 1)
z_weights = weights * airy(z_nodes / well_length - airy_root)[0]**2
z_weights /= z_weights.sum()
mean_depth = np.sum(z_weights * z_nodes)
assert abs(mean_depth / (2 * airy_root * well_length / 3) - 1) < 1e-6

# Lateral Gaussian state; spread is the standard deviation of density per axis
spread = np.sqrt(KINETIC / (mass_t * orbital))
t_nodes, t_weights = np.polynomial.hermite.hermgauss(20)
t_weights = t_weights / t_weights.sum()
lateral_weights = np.outer(t_weights, t_weights)


def lateral_distance(r):
    return np.hypot(r + 2 * spread * t_nodes[:, None], 2 * spread * t_nodes[None, :])


def spread_energy(r):
    return np.sum(lateral_weights * pair_energy(lateral_distance(r), d, eps_ox, eps_s))


def depth_energy(r):
    u = pair_energy(r, d, eps_ox, eps_s, z_nodes[:, None], z_nodes[None, :])
    return z_weights @ u @ z_weights


def extended_energy(r):
    distance = lateral_distance(r)
    total = 0.0
    for z1, w1 in zip(z_nodes, z_weights):
        if w1 < 1e-10:
            continue
        u = pair_energy(distance[:, :, None], d, eps_ox, eps_s, z1, z_nodes)
        total += w1 * np.sum(lateral_weights * (u @ z_weights))
    return total


r_test = 400.0
spread_gain = spread_energy(r_test) / pair_energy(r_test, d, eps_ox, eps_s) - 1
assert abs(spread_gain / (9 * spread**2 / r_test**2) - 1) < 0.05

# Remaining neglected effects
b = (eps_s - eps_ox) / (eps_s + eps_ox)
self_sum = b / (2 * mean_depth) - sum(
    (1 - b**2) * b**(n - 1) / (2 * mean_depth + 2 * n * d) for n in range(1, 81))
self_energy = COULOMB * self_sum / (2 * eps_s)
field_ox = kappa * field_si
action = 2 * quad(lambda x: np.sqrt(
    mass_ox * (barrier - level - field_ox * x) / KINETIC), 0, d)[0]
lifetime = const.h / const.e / level * np.exp(action)
thermal = const.k * temperature / const.e
safe_distance = d * np.sqrt(correction / 0.1)
gate_gain = (1 + eps_ox * gate_length / d)**2 - 1

print(f"oxide thickness d = {d:.1f} nm")
print(f"eps_ox = {eps_ox:.1f}, eps_s = {eps_s:.1f}, kappa = {kappa:.2f}, b = {b:.3f}")
print(f"kappa*d = {kappa * d:.1f} nm")
print(f"e^2/(4 pi eps0) = {COULOMB:.5f} eV nm")
print(f"correction coefficient 9 kappa^2 - 6 = {correction:.1f}")
print(f"point electrons on the interface: far law within 10 percent of full series beyond r = {safe_distance:.0f} nm")
for r in (50.0, 100.0, 200.0, 400.0):
    law, full = far_energy(r, d, eps_ox, eps_s), pair_energy(r, d, eps_ox, eps_s)
    print(f"r = {r:.0f} nm: far law {law * 1e6:.3f} ueV, full series "
          f"{full * 1e6:.3f} ueV, full/law = {full / law:.4f}")
for r in (100.0, 200.0):
    full = pair_energy(r, d, eps_ox, eps_s)
    print(f"r = {r:.0f} nm: no gate {2e6 * COULOMB / ((eps_s + eps_ox) * r):.0f} ueV")
    print(f"  change by depth {100 * (depth_energy(r) / full - 1):.1f} percent")
    print(f"  change by lateral spread {100 * (spread_energy(r) / full - 1):.1f} percent")
    print(f"  energy with depth and spread {extended_energy(r) * 1e6:.2f} ueV")
    print(f"  orbital overlap {np.exp(-r**2 / (8 * spread**2)):.1e}")
print(f"silicon field = {field_si * 10:.2f} MV/cm, oxide field = {field_ox * 10:.2f} MV/cm")
print(f"rough oxide breakdown field = {breakdown:.0f} MV/cm")
print(f"longitudinal mass = {mass_l:.3f} m0, transverse mass = {mass_t:.2f} m0")
print(f"well length = {well_length:.3f} nm, mean depth = {mean_depth:.3f} nm")
print(f"far-law depth factor = {(1 + mean_depth / (kappa * d))**2:.3f}")
print(f"lowest vertical level = {level * 1e3:.1f} meV")
print(f"self-image energy at mean depth = {self_energy * 1e3:.2f} meV")
print(f"field energy at mean depth = {field_si * mean_depth * 1e3:.1f} meV")
print(f"lateral orbital energy = {orbital * 1e3:.1f} meV, spread = {spread:.2f} nm")
print(f"gate screening length = {gate_length:.2f} nm, far law in this screening model rises {100 * gate_gain:.1f} percent")
print(f"temperature = {temperature:.1f} K, thermal energy = {thermal * 1e6:.2f} ueV")
print(f"oxide barrier = {barrier:.1f} eV, oxide tunnelling mass = {mass_ox:.1f} m0")
print(f"tunnelling exponent = {action:.1f}, rough lifetime = {lifetime:.0e} s")
print(f"measured power of r = {slope_r:.4f}, of d = {slope_d:.4f}, at r = {r_far:.0f} nm")
print(f"largest kernel error against Poisson grid = {worst_kernel:.1e}")
print(f"largest series error against Hankel integral = {worst_hankel:.1e}")
print("OK")
```

Output:

```
oxide thickness d = 5.0 nm
eps_ox = 3.9, eps_s = 11.7, kappa = 3.00, b = 0.500
kappa*d = 15.0 nm
e^2/(4 pi eps0) = 1.43996 eV nm
correction coefficient 9 kappa^2 - 6 = 75.0
point electrons on the interface: far law within 10 percent of full series beyond r = 137 nm
r = 50 nm: far law 443.066 ueV, full series 299.529 ueV, full/law = 0.6760
r = 100 nm: far law 55.383 ueV, full series 48.016 ueV, full/law = 0.8670
r = 200 nm: far law 6.923 ueV, full series 6.633 ueV, full/law = 0.9581
r = 400 nm: far law 0.865 ueV, full series 0.856 ueV, full/law = 0.9886
r = 100 nm: no gate 1846 ueV
  change by depth 27.7 percent
  change by lateral spread 8.2 percent
  energy with depth and spread 66.30 ueV
  orbital overlap 3.9e-06
r = 200 nm: no gate 923 ueV
  change by depth 28.1 percent
  change by lateral spread 2.2 percent
  energy with depth and spread 8.68 ueV
  orbital overlap 2.2e-22
silicon field = 0.20 MV/cm, oxide field = 0.60 MV/cm
rough oxide breakdown field = 10 MV/cm
longitudinal mass = 0.916 m0, transverse mass = 0.19 m0
well length = 1.276 nm, mean depth = 1.990 nm
far-law depth factor = 1.283
lowest vertical level = 59.7 meV
self-image energy at mean depth = 2.90 meV
field energy at mean depth = 39.8 meV
lateral orbital energy = 2.0 meV, spread = 10.01 nm
gate screening length = 0.05 nm, far law in this screening model rises 8.0 percent
temperature = 0.1 K, thermal energy = 8.62 ueV
oxide barrier = 3.1 eV, oxide tunnelling mass = 0.4 m0
tunnelling exponent = 55.1, rough lifetime = 6e+10 s
measured power of r = -2.9983, of d = 1.9983, at r = 1500 nm
largest kernel error against Poisson grid = 5.0e-05
largest series error against Hankel integral = 2.6e-14
OK
```
